# Surface-polariton heat transfer across a nanogap: the $1/d^2$ law and its dilogarithm form

## Setup and result

Body 1 fills $z<0$ at temperature $T_1$, body 2 fills $z>d$ at $T_2$, with vacuum between. Both are nonmagnetic, isotropic and local, with permittivity $\varepsilon_j=\varepsilon_j'+i\varepsilon_j''$.

Conventions:

- Time factor $e^{-i\omega t}$, so $\varepsilon_j''>0$ for $\omega>0$. In-plane factor $e^{i\mathbf k\cdot\boldsymbol\rho}$, $k=|\mathbf k|$.
- $\Theta_j=\hbar\omega/(e^{\hbar\omega/k_BT_j}-1)$. The zero-point term is the same for both bodies and cancels in the net flux.
- $q>0$ means net heat flux from 1 to 2.
- Spectra: $\langle f_{\mathbf k}(\omega)f^*_{\mathbf k'}(\omega')\rangle=(2\pi)^3\delta(\omega-\omega')\delta^2(\mathbf k-\mathbf k')S_f$. Hence $\langle f^2\rangle=\int_0^\infty\frac{d\omega}{\pi}\int\frac{d^2k}{(2\pi)^2}S_f$.

The Fresnel coefficient for p polarisation is
$$r_p=\frac{\varepsilon\kappa_0-\kappa}{\varepsilon\kappa_0+\kappa},\qquad \kappa_0=\sqrt{k^2-\omega^2/c^2},\quad \kappa=\sqrt{k^2-\varepsilon\omega^2/c^2}.$$
For $k\gg\omega/c$ and $k\gg\sqrt{|\varepsilon|}\,\omega/c$ both roots tend to $k$, so
$$r_j=\frac{\varepsilon_j-1}{\varepsilon_j+1},\qquad \operatorname{Im}r_j=\frac{2\varepsilon_j''}{|\varepsilon_j+1|^2}>0. \tag{1}$$
The s coefficient $(\kappa_0-\kappa)/(\kappa_0+\kappa)$ tends to zero. The field is then $\mathbf E=-\nabla\Phi$.

With $R=r_1r_2$, the claim is
$$\boxed{q=\frac{1}{4\pi^2d^2}\int_0^\infty d\omega\,[\Theta_1-\Theta_2]\,\operatorname{Im}r_1\,\operatorname{Im}r_2\,\frac{\operatorname{Im}\operatorname{Li}_2(R)}{\operatorname{Im}R}} \tag{2}$$

Branch: each $r_j$ has its argument in $(0,\pi)$, so $R$ has an argument $\varphi\in(0,2\pi)$. It never meets the cut $[1,\infty)$ of $\operatorname{Li}_2$, and the principal branch applies. At $\varphi=\pi$ the quotient means its limit, $\ln(1+|R|)/|R|$.

## Route A: noise in the volume, reflections in the gap

**Source.** In body 1, $\mathbf D=\varepsilon_0\varepsilon_1\mathbf E+\mathbf P$. The fluctuation-dissipation theorem gives each component of $\mathbf P$ the spectrum
$$\frac{2\Theta_1}{\omega}\varepsilon_0\varepsilon_1''\,\delta(z-z'),$$
with different components uncorrelated. Take $x$ along $\mathbf k$. From $\nabla\cdot\mathbf D=0$,
$$\varepsilon_0\varepsilon_1(\partial_z^2-k^2)\Phi=ikP_x+\partial_zP_z .$$
The Green function of $\partial_z^2-k^2$ is $-e^{-k|z-z'|}/(2k)$. One integration by parts gives, to the right of the sources in an unbounded medium 1,
$$\Phi=\frac{e^{-kz}}{2\varepsilon_0\varepsilon_1}\int_{-\infty}^0dz'\,e^{kz'}(P_z-iP_x).$$

**Exit into vacuum.** A unit potential $e^{-kz}$ reaching $z=0$ from inside produces $\rho e^{kz}$ inside and $te^{-kz}$ outside. Continuity of $\Phi$ and $D_z$ requires $1+\rho=t$ and $\varepsilon_1(1-\rho)=t$, so $t=2\varepsilon_1/(\varepsilon_1+1)$. The amplitude emitted by body 1 alone is
$$a_1=\frac{1}{\varepsilon_0(\varepsilon_1+1)}\int_{-\infty}^0dz'\,e^{kz'}(P_z-iP_x).$$
Two components contribute, each with $\int_{-\infty}^0e^{2kz'}dz'=1/(2k)$:
$$S_{a_1}=\frac{2\Theta_1\varepsilon_1''}{\omega\varepsilon_0k|\varepsilon_1+1|^2}=\frac{\Theta_1\operatorname{Im}r_1}{\omega\varepsilon_0k}.$$

**Multiple reflection.** The same continuity conditions, applied from the vacuum side, give a potential reflection factor $-r_j$ and a transmission factor $\tau_j=2/(\varepsilon_j+1)$. The amplitude $a$ of $e^{-kz}$ in the gap obeys $a=a_1+(-r_1)(-r_2)e^{-2kd}a$, so
$$a=\frac{a_1}{1-Re^{-2kd}}.$$

**Absorption.** In body 2, $\Phi=\tau_2ae^{-kd}e^{-k(z-d)}$ and $|\mathbf E|^2=2k^2|\Phi|^2$. The dissipated power density has spectrum $\omega\varepsilon_0\varepsilon_2''S_E$. Its depth integral is $\omega\varepsilon_0\varepsilon_2''\,k|\tau_2|^2e^{-2kd}S_a$, and $\varepsilon_2''|\tau_2|^2=2\operatorname{Im}r_2$. Exchanging the bodies gives the reverse flux. The difference is
$$q=\int_0^\infty\frac{d\omega}{2\pi}[\Theta_1-\Theta_2]\int_0^\infty\frac{k\,dk}{2\pi}\,\mathcal T,\qquad \mathcal T=\frac{4\operatorname{Im}r_1\operatorname{Im}r_2\,e^{-2kd}}{|1-Re^{-2kd}|^2}. \tag{3}$$

**Wavevector integral.** Put $x=2kd$, so $k\,dk=x\,dx/(4d^2)$. Since $r_j$ does not depend on $k$, all dependence on $d$ is now in this prefactor. Use
$$\frac{e^{-x}}{|1-Re^{-x}|^2}=\frac{1}{\operatorname{Im}R}\operatorname{Im}\frac{Re^{-x}}{1-Re^{-x}} .$$
For $|R|<1$ a geometric series gives
$$\int_0^\infty\frac{x\,Re^{-x}}{1-Re^{-x}}dx=\sum_{n=1}^\infty R^n\int_0^\infty xe^{-nx}dx=\sum_{n=1}^\infty\frac{R^n}{n^2}=\operatorname{Li}_2(R).$$
Both ends are analytic in the plane cut along $[1,\infty)$, so the equality holds for every $R$ that occurs. Inserting it in (3) gives (2).

## Route B: Nyquist noise in a two-node circuit

**Elements.** For one $(\omega,\mathbf k)$, let $V_1,V_2$ be the potentials of the two surfaces. The current density is the total one, $-i\omega D_n$. Inside body $j$ the potential decays as $e^{-ks}$ with depth $s$, so the current entering it is $Y_jV_j$ with
$$Y_j=-i\omega\varepsilon_0k\,\varepsilon_j,\qquad G_j=\operatorname{Re}Y_j=\omega\varepsilon_0k\,\varepsilon_j''.$$
In the gap,
$$\Phi=\frac{V_1\sinh k(d-z)+V_2\sinh kz}{\sinh kd}.$$
The current leaving node 1 into the gap is $-i\omega\varepsilon_0k\,(V_1\coth kd-V_2/\sinh kd)$, and likewise for node 2.

**Network.** Kirchhoff's current law with injected currents $I_1,I_2$ reads
$$-i\omega\varepsilon_0k\begin{pmatrix}\varepsilon_1+\coth kd&-1/\sinh kd\\-1/\sinh kd&\varepsilon_2+\coth kd\end{pmatrix}\begin{pmatrix}V_1\\V_2\end{pmatrix}=\begin{pmatrix}I_1\\I_2\end{pmatrix}.$$
Inverting the matrix,
$$\left|\frac{V_2}{I_1}\right|=\frac{1}{\omega\varepsilon_0k\,|N|},\qquad N=(\varepsilon_1\varepsilon_2+1)\sinh kd+(\varepsilon_1+\varepsilon_2)\cosh kd .$$
Collecting exponentials,
$$N=\tfrac12e^{kd}(\varepsilon_1+1)(\varepsilon_2+1)\left(1-Re^{-2kd}\right).$$

**Heat flow.** Nyquist's theorem assigns body 1 the current noise $S_{I_1}=2G_1\Theta_1$. The power it delivers to body 2 has spectrum
$$G_2\left|\frac{V_2}{I_1}\right|^2 2G_1\Theta_1=\frac{2\varepsilon_1''\varepsilon_2''}{|N|^2}\Theta_1=\frac{2\operatorname{Im}r_1\operatorname{Im}r_2\,e^{-2kd}}{|1-Re^{-2kd}|^2}\Theta_1 .$$
The noise of body 2 gives the same factor times $\Theta_2$. Integrating the difference with $\frac{d\omega}{\pi}\frac{k\,dk}{2\pi}$ gives the net flux.

**Wavevector integral.** Write $R=e^{L+i\varphi}$, $L=\ln|R|$, $x=2kd$. Then
$$\frac{e^{-x}\operatorname{Im}R}{|1-Re^{-x}|^2}=\frac{\sin\varphi}{2[\cosh(x-L)-\cos\varphi]}=\sum_{n=1}^\infty e^{-n|x-L|}\sin n\varphi\quad(x\ne L).$$
Call the integral of $x$ times this function $J$. Termwise integration is taken in Abel's sense: a factor $s^n$ is inserted and $s\to1^-$. The summed kernel stays below $|\sin\varphi|/\{2[\cosh(x-L)-\cos\varphi]\}$ in magnitude, so dominated convergence permits the limit.

- If $L\le0$: $\int_0^\infty xe^{-n(x-L)}dx=e^{nL}/n^2$, so $J=\sum_n|R|^n\sin(n\varphi)/n^2=\operatorname{Im}\operatorname{Li}_2(R)$.
- If $L>0$: splitting at $x=L$, $\int_0^\infty xe^{-n|x-L|}dx=2L/n+e^{-nL}/n^2$. With $\sum_n\sin(n\varphi)/n=(\pi-\varphi)/2$,
$$J=L(\pi-\varphi)+\sum_{n=1}^\infty\frac{e^{-nL}\sin n\varphi}{n^2}. \tag{4}$$

The inversion formula $\operatorname{Li}_2(R)+\operatorname{Li}_2(1/R)=-\pi^2/6-\tfrac12\ln^2(-R)$, with $\ln(-R)=L+i(\varphi-\pi)$, has (4) as its imaginary part. So $J=\operatorname{Im}\operatorname{Li}_2(R)$ in both cases. The flux is
$$q=\frac{1}{\pi^2}\int_0^\infty d\omega\,[\Theta_1-\Theta_2]\operatorname{Im}r_1\operatorname{Im}r_2\,\frac{J}{4d^2\operatorname{Im}R},$$
which is (2).

## Dominant wavevector

In the variables of route B,
$$\mathcal T=\frac{2\operatorname{Im}r_1\operatorname{Im}r_2}{|R|\,[\cosh(2kd-L)-\cos\varphi]}.$$
If $|R|>1$, $\mathcal T$ peaks at
$$k_{\mathcal T}=\frac{\ln|r_1r_2|}{2d}.$$
If $|R|\le1$, it falls monotonically with $k$. For identical bodies $|R|(1-\cos\varphi)=2(\operatorname{Im}r)^2$, so the peak value is 1.

The flux per $dk$ carries the extra factor $k$. For $L>0$ its maximum $x_p=2k_pd$ solves
$$x_p\sinh(x_p-L)=\cosh(x_p-L)-\cos\varphi .$$
The left side minus the right side has derivative $x\cosh(x-L)>0$ and is negative at $x=L$. Hence there is one root, and $x_p>L$. Because $\cos\varphi\ge-1$, the root obeys $x_p\le\coth[(x_p-L)/2]$, so for $L>1$
$$0<x_p-L<2\operatorname{artanh}(1/L).$$
Thus $k_p/k_{\mathcal T}\to1$ as $L\to\infty$.

At the surface-polariton resonance of identical bodies, $\varepsilon'=-1$, so $r=1+2i/\varepsilon''$ and $L=\ln(1+4/\varepsilon''^2)$.

## Numbers for a model oxide

Two identical half-spaces of a model polar oxide face each other at $T_1=$ 400 K and $T_2=$ 300 K. The permittivity is
$$\varepsilon=\varepsilon_\infty\left(1+\frac{\omega_L^2-\omega_T^2}{\omega_T^2-\omega^2-i\gamma\omega}\right),$$
with assumed parameters $\varepsilon_\infty=$ 2, $\hbar\omega_T=$ 130 meV, $\hbar\omega_L=$ 150 meV and $\hbar\gamma=$ 5 meV.

The upper root of $\varepsilon'=-1$ lies at $\hbar\omega_s=$ 143 meV. There $\varepsilon''=$ 0.598, $|R|=$ 12.2, $L=$ 2.50 and $x_p=$ 3.11.

In the table, $q$ is (2) with the frequency range restricted to $\omega_T/10<\omega<10\,\omega_T$. The wavevectors refer to $\omega_s$.

| $d$ (nm) | $q$ (W/m²) | $k_{\mathcal T}$ (1/nm) | $k_p$ (1/nm) |
|---|---|---|---|
| 20 | 4.90 × 10⁵ | 0.0625 | 0.0778 |
| 50 | 7.84 × 10⁴ | 0.0250 | 0.0311 |
| 100 | 1.96 × 10⁴ | 0.0125 | 0.0156 |

At $\omega_s$ and the widest gap, $k_{\mathcal T}c/\omega_s=$ 17.2. Wavevectors below $\omega_s/c$ supply a fraction 3.01 × 10⁻⁴ of the electrostatic $k$ integral.

## What each route assumes

**Both routes:**

- Smooth, parallel, laterally unbounded half-spaces, each at a uniform temperature.
- A local linear $\varepsilon_j(\omega)$ with $\varepsilon_j''>0$, independent of $k$ and $d$.
- Electrostatic fields, with the kernel extended down to $k=0$.
- Statistically independent noise in the two bodies.

**Route A:** the fluctuation-dissipation theorem is applied point by point to the polarisation, with noise uncorrelated between different points. Heat is counted as dissipation inside the receiving body. The dilogarithm follows from analytic continuation in $R$.

**Route B:** Nyquist's theorem is applied to the surface admittance of each body. The distribution of noise with depth is not needed, and heat is counted at the surface node. The dilogarithm follows from a real Fourier series, with the inversion formula for $|R|>1$.